# Van Hove peak separation of twisted bilayer graphene from two Dirac cones: a program that tests the result

```python
"""Van Hove separation of twisted bilayer graphene from two coupled Dirac cones.

Result under test: separation = hbar*v*DeltaK - 2*w1, DeltaK = 2*K*sin(theta/2).
v: Dirac velocity; K: distance of the zone corner from the zone centre;
theta: twist; w0, w1: tunnelling between like and unlike sublattices.
e = hbar*v*DeltaK/2 is the energy at which the uncoupled cones cross.
x, y = hbar*v*(kx, ky) in eV, measured from the midpoint of the Dirac points,
with y along their separation. Energies in eV, lengths in nm.
The many-wave model keeps the three leading tunnelling harmonics, with constant
amplitudes, and repeated tunnelling.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, root

s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)

velocity = 1.0e6
tunnelling = 0.11
tunnelling_corrugated = 0.08
twist_deg = 5.0
lattice_nm = 0.246
temperature = 300.0
hv = const.hbar * velocity / const.e * 1e9
K = 4 * np.pi / (3 * lattice_nm)
hopping = 2 * hv / (np.sqrt(3) * lattice_nm)


def rotation(angle):
    return np.array([[np.cos(angle), -np.sin(angle)],
                     [np.sin(angle), np.cos(angle)]])


def displacement(degrees):
    return 2 * K * np.sin(np.radians(degrees) / 2)


def estimate(degrees, w1):
    return hv * displacement(degrees) - 2 * w1


def two_cones(x, y, e, w0, w1):
    """Four-band matrix; the first Kronecker factor is the layer."""
    x = np.asarray(x)[..., None, None]
    y = np.asarray(y)[..., None, None]
    return (x * np.kron(s0, sx) + y * np.kron(s0, sy) + e * np.kron(sz, sy)
            + w0 * np.kron(sx, s0) + w1 * np.kron(sx, sx))


# Displacement of the rotated zone corners, from the vectors themselves.
half_angle = np.radians(twist_deg) / 2
corner = np.array([K, 0.0])
dK = np.linalg.norm(rotation(half_angle) @ corner
                    - rotation(-half_angle) @ corner)
assert abs(dK - displacement(twist_deg)) < 1e-12
e = hv * dK / 2
w = tunnelling
separation = estimate(twist_deg, w)

# Same-band matrix elements at the midpoint, from explicit spinors.
up_y = np.array([1, 1j]) / np.sqrt(2)
down_y = np.array([1, -1j]) / np.sqrt(2)
like_element = abs(up_y.conj() @ s0 @ down_y)
unlike_element = abs(up_y.conj() @ sx @ down_y)
assert like_element < 1e-14 and abs(unlike_element - 1) < 1e-14

# Conserved quantity and closed spectrum on the line y = 0.
S = np.kron(sx, sx)
for x in (-0.27, 0.04, 0.31):
    H = two_cones(x, 0.0, e, 0.08, w)
    assert np.max(abs(H @ S - S @ H)) < 1e-14
    closed = [s * w + b * np.sqrt(e**2 + (0.08 + s * x)**2)
              for s in (-1, 1) for b in (-1, 1)]
    assert np.allclose(np.linalg.eigvalsh(H), sorted(closed), atol=1e-12)

# Relation between the spectra at opposite momenta.
plus = np.linalg.eigvalsh(two_cones(0.13, 0.21, e, 0.08, w))
minus = np.linalg.eigvalsh(two_cones(-0.13, -0.21, e, 0.08, w))
assert np.allclose(plus, -minus[::-1], atol=1e-12)


def find_saddle(w0, w1):
    """Stationary point of the lower conduction band from numerical slopes."""
    def energy(x, y):
        return np.linalg.eigvalsh(two_cones(x, y, e, w0, w1))[2]

    def slope(p):
        h = 1e-4
        return [(energy(p[0] + h, p[1]) - energy(p[0] - h, p[1])) / (2 * h),
                (energy(p[0], p[1] + h) - energy(p[0], p[1] - h)) / (2 * h)]

    x, y = root(slope, [0.01, 0.01], options={"eps": 1e-8}).x
    h = 1e-3
    centre = energy(x, y)
    exx = (energy(x + h, y) + energy(x - h, y) - 2 * centre) / h**2
    eyy = (energy(x, y + h) + energy(x, y - h) - 2 * centre) / h**2
    return x, y, centre, exx, eyy


for w0 in (0.0, tunnelling_corrugated, w):
    x_s, y_s, E_s, exx, eyy = find_saddle(w0, w)
    assert abs(x_s - w0) < 1e-5 and abs(y_s) < 1e-5
    assert abs(E_s - (e - w)) < 1e-8
    assert abs(exx * e - 1) < 1e-3
    expected = -(e - w) / (w * (e - w) + w0**2)
    assert abs(eyy / expected - 1) < 1e-3 and exx > 0 > eyy

midpoint_levels = np.linalg.eigvalsh(two_cones(0.0, 0.0, e, w, w))
midpoint_gap = midpoint_levels[2] - midpoint_levels[1]
assert abs(midpoint_gap - 2 * (np.sqrt(e**2 + w**2) - w)) < 1e-12

# Density of states by counting; reflection allows y > 0 only.
gx = -1.0 + (np.arange(600) + 0.5) * 2.0 / 600
gy = (np.arange(300) + 0.5) * 1.2 / 300
levels = np.concatenate([
    np.linalg.eigvalsh(two_cones(part[:, None], gy[None, :], e, w, w)).ravel()
    for part in np.array_split(gx, 12)])
edges = np.linspace(0.20, 0.45, 51)
peaks = []
for sign in (1, -1):
    count = np.histogram(sign * levels, bins=edges)[0]
    i = np.argmax(count)
    peaks.append((edges[i] + edges[i + 1]) / 2)
    # One bin width plus counting noise limits the peak position.
    assert abs(peaks[-1] - (e - w)) < 0.006
counted_separation = sum(peaks)


def lattice_block(p):
    """Nearest-neighbour graphene block at the zone corner plus p."""
    a = lattice_nm
    bonds = np.array([[0, a / np.sqrt(3)], [a / 2, -a / (2 * np.sqrt(3))],
                      [-a / 2, -a / (2 * np.sqrt(3))]])
    f = -hopping * np.sum(np.exp(1j * bonds @ (corner + p)))
    return np.array([[0, f], [np.conj(f), 0]])


small = np.array([3e-4, -2e-4])
assert np.allclose(lattice_block(small),
                   hv * (small[0] * sx + small[1] * sy), atol=1e-7)


class Moire:
    """Many-wave model; momenta in 1/nm from the Dirac-point midpoint."""

    def __init__(self, degrees, w0, w1, lattice=False, cut=4.2):
        self.half = np.radians(degrees) / 2
        self.lattice = lattice
        kt = displacement(degrees)
        q = kt * np.array([[0, -1], [np.sqrt(3) / 2, 0.5],
                           [-np.sqrt(3) / 2, 0.5]])
        self.q1 = q[0]
        self.sites = []
        for layer in (0, 1):
            for m in range(-7, 8):
                for n in range(-7, 8):
                    Q = layer * q[0] + m * (q[1] - q[0]) + n * (q[2] - q[0])
                    p = Q - q[0] / 2
                    if np.linalg.norm(p) < cut * kt:
                        self.sites.append((layer, p))
        N = len(self.sites)
        self.N = N
        self.coupling = np.zeros((2 * N, 2 * N), dtype=complex)
        for i, (li, pi) in enumerate(self.sites):
            for j, (lj, pj) in enumerate(self.sites):
                if li == 0 and lj == 1:
                    for b in range(3):
                        if np.linalg.norm(pj - pi - q[b]) < 1e-8:
                            phi = 2 * np.pi * b / 3
                            T = w0 * s0 + w1 * (np.cos(phi) * sx
                                                + np.sin(phi) * sy)
                            self.coupling[2*i:2*i+2, 2*j:2*j+2] = T
                            self.coupling[2*j:2*j+2, 2*i:2*i+2] = T.conj().T

    def bands(self, kx, ky):
        H = self.coupling.copy()
        for i, (layer, p0) in enumerate(self.sites):
            p = p0 + np.array([kx, ky])
            if self.lattice:
                angle = self.half if layer == 0 else -self.half
                block = lattice_block(rotation(angle) @ p)
            else:
                block = hv * (p[0] * sx + p[1] * sy)
            H[2*i:2*i+2, 2*i:2*i+2] += block
        levels = np.linalg.eigvalsh(H)
        return levels[self.N - 1], levels[self.N]

    def saddles(self):
        options = {"xatol": 1e-7}
        c = minimize_scalar(lambda k: self.bands(k, 0)[1],
                            bounds=(-0.6, 0.6), method="bounded",
                            options=options)
        v = minimize_scalar(lambda k: -self.bands(k, 0)[0],
                            bounds=(-0.6, 0.6), method="bounded",
                            options=options)
        return c.x, c.fun, v.x, -v.fun

    def separation(self):
        _, Ec, _, Ev = self.saddles()
        return Ec - Ev


# Checks of the many-wave model.
assert abs(Moire(twist_deg, w, w, cut=0.6).separation() - separation) < 1e-8
full = Moire(twist_deg, w, w)
full_separation = full.separation()
assert abs(Moire(twist_deg, w, w, cut=5.2).separation()
           - full_separation) < 1e-5
alpha = w / (hv * dK)
dk = 0.005
lower, upper = full.bands(full.q1[0] / 2 + dk, full.q1[1] / 2)
velocity_ratio = (upper - lower) / (2 * hv * dk)
# The perturbative ratio omits terms of fourth order in alpha.
assert abs(velocity_ratio - (1 - 3*alpha**2) / (1 + 6*alpha**2)) < 0.01


def check_saddle(model):
    kc, Ec, kv, Ev = model.saddles()
    h = 0.005
    for k, E, band, sign in ((kc, Ec, 1, 1), (kv, Ev, 0, -1)):
        right, left = model.bands(k + h, 0)[band], model.bands(k - h, 0)[band]
        above, below = model.bands(k, h)[band], model.bands(k, -h)[band]
        assert abs(k) < 0.55 and abs(above - below) < 1e-9
        assert sign * (right + left - 2 * E) > 0
        assert sign * (above + below - 2 * E) < 0


corrugated = Moire(twist_deg, tunnelling_corrugated, w)
curved = Moire(twist_deg, w, w, lattice=True)
for model in (full, corrugated, curved):
    check_saddle(model)
corrugated_separation = corrugated.separation()
curved_separation = curved.separation()
assert abs(full_separation - separation) < 0.10

# The correction is quadratic for weak tunnelling.
weak = [Moire(twist_deg, t, t).separation() - estimate(twist_deg, t)
        for t in (0.01, 0.02)]
order_ratio = weak[1] / weak[0]
assert abs(order_ratio - 4) < 0.3

# The estimate becomes relatively better as the cones move apart.
angles = (3.0, 5.0, 10.0)
table = [(d, estimate(d, w), Moire(d, w, w).separation()) for d in angles]
errors = [abs(f - s) / f for _, s, f in table]
assert errors[0] > errors[1] > errors[2]

# Thermal width of the derivative of the Fermi function.
kT = const.k * temperature / const.e
u = np.linspace(-8, 8, 160001)
kernel = -np.gradient(1 / (np.exp(u) + 1), u)
inside = u[kernel >= kernel.max() / 2]
thermal_width = (inside[-1] - inside[0]) * kT
assert abs(thermal_width / kT - 4 * np.arccosh(np.sqrt(2))) < 1e-3

# Effect of a ten per cent higher velocity at fixed tunnelling.
velocity_change = 0.10 * hv * dK
zero_angle = np.degrees(2 * np.arcsin(w / (hv * K)))
assert abs(estimate(zero_angle, w)) < 1e-12
assert abs(separation - 0.76) < 0.005

print(f"Dirac velocity: {velocity:.2e} m/s")
print(f"tunnelling w0 = w1: {w:.3f} eV")
print(f"twist angle: {twist_deg:.1f} degrees")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"hbar times velocity: {hv:.4f} eV nm")
print(f"zone-corner distance K: {K:.3f} 1/nm")
print(f"Dirac-point displacement: {dK:.4f} 1/nm")
print(f"hbar v DeltaK: {2*e:.4f} eV")
print(f"bare crossing energy e: {e:.4f} eV")
print(f"saddle energy e - w1: {e-w:.4f} eV")
print(f"estimated van Hove separation: {separation:.4f} eV")
print(f"same separation: {separation*1000:.0f} meV")
print(f"saddle shift from midpoint: {w/hv:.4f} 1/nm")
print(f"gap at midpoint, not the saddle: {midpoint_gap:.4f} eV")
print(f"curvature E_xx at saddle: {exx:.3f} 1/eV")
print(f"curvature E_yy at saddle: {eyy:.3f} 1/eV")
print(f"separation from counted states: {counted_separation:.3f} eV")
print(f"counting bin width: {edges[1]-edges[0]:.3f} eV")
print(f"ratio w/(hbar v DeltaK): {alpha:.4f}")
print(f"many-wave separation: {full_separation:.4f} eV")
print(f"many-wave minus estimate: {full_separation-separation:+.4f} eV")
print(f"many-wave Dirac velocity / bare: {velocity_ratio:.4f}")
print(f"reduced w0, rough value: {tunnelling_corrugated:.3f} eV")
print(f"many-wave separation, reduced w0: {corrugated_separation:.4f} eV")
print(f"in-plane hopping set by velocity: {hopping:.3f} eV")
print(f"many-wave, lattice dispersion: {curved_separation:.4f} eV")
print(f"lattice-dispersion change: {curved_separation-full_separation:+.4f} eV")
print(f"correction ratio on doubling weak w: {order_ratio:.3f}")
for d, s, f in table:
    print(f"twist {d:.0f} deg: estimate {s:.4f} eV, many-wave {f:.4f} eV")
print(f"change for 10 percent higher velocity: {velocity_change:+.4f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal full width at half maximum: {thermal_width:.4f} eV")
print(f"angle where estimate vanishes: {zero_angle:.3f} degrees")
print("tests ok")
```

Output:

```
Dirac velocity: 1.00e+06 m/s
tunnelling w0 = w1: 0.110 eV
twist angle: 5.0 degrees
lattice constant: 0.246 nm
hbar times velocity: 0.6582 eV nm
zone-corner distance K: 17.028 1/nm
Dirac-point displacement: 1.4855 1/nm
hbar v DeltaK: 0.9778 eV
bare crossing energy e: 0.4889 eV
saddle energy e - w1: 0.3789 eV
estimated van Hove separation: 0.7578 eV
same separation: 758 meV
saddle shift from midpoint: 0.1671 1/nm
gap at midpoint, not the saddle: 0.7822 eV
curvature E_xx at saddle: 2.046 1/eV
curvature E_yy at saddle: -7.045 1/eV
separation from counted states: 0.755 eV
counting bin width: 0.005 eV
ratio w/(hbar v DeltaK): 0.1125
many-wave separation: 0.7189 eV
many-wave minus estimate: -0.0389 eV
many-wave Dirac velocity / bare: 0.8908
reduced w0, rough value: 0.080 eV
many-wave separation, reduced w0: 0.7352 eV
in-plane hopping set by velocity: 3.090 eV
many-wave, lattice dispersion: 0.7107 eV
lattice-dispersion change: -0.0082 eV
correction ratio on doubling weak w: 3.859
twist 3 deg: estimate 0.3668 eV, many-wave 0.3178 eV
twist 5 deg: estimate 0.7578 eV, many-wave 0.7189 eV
twist 10 deg: estimate 1.7336 eV, many-wave 1.7099 eV
change for 10 percent higher velocity: +0.0978 eV
temperature: 300 K
thermal full width at half maximum: 0.0911 eV
angle where estimate vanishes: 1.125 degrees
tests ok
```
